# Margin comments on the Chester–Thellung theorem: the sharp energy delta

**The annotated result.** Independent electrons move in a static local potential, $H=p^2/2m+V(\mathbf r)$. The charge of an electron is $-e$ with $e>0$, $f$ is the Fermi function at temperature $T$ and chemical potential $\mu$, and $\Omega$ is the volume. The transport coefficients are $L_{mn}=K_{m+n-2}$ with

$$K_n=\int\sigma(E)\,(E-\mu)^n\left(-\frac{df}{dE}\right)dE ,$$

$$\sigma(E)=\frac{2\pi\hbar e^2}{\Omega}\sum_{ij}|v_{ij}|^2\,\delta(E-E_i)\,\delta(E-E_j).$$

Here $v_{ij}$ is the matrix element of one Cartesian velocity component, the sums run over spatial orbitals, and the factor 2 counts spin. In an isotropic system the particle and heat currents are

$$\mathbf J_N=-\frac{1}{e^2}\left(K_0\nabla\bar\mu+K_1\frac{\nabla T}{T}\right),\qquad \mathbf J_Q=-\frac{1}{e^2}\left(K_1\nabla\bar\mu+K_2\frac{\nabla T}{T}\right),$$

with $\bar\mu$ the electrochemical potential. Setting $\mathbf J_N=0$ gives

$$\kappa=\frac{1}{e^2T}\left(K_2-\frac{K_1^2}{K_0}\right),\qquad \sigma=K_0 .$$

The assumption examined below is that the delta function joining $E_i$ and $E_j$ is sharp.

**Beside "heat vertex".** The vertex follows from the energy dipole $\tfrac12(Hx+xH)$ of a large open sample. Its time derivative is

$$\frac{i}{\hbar}\left[H,\tfrac12(Hx+xH)\right]=\tfrac12(Hv+vH),\qquad v=\frac{i}{\hbar}[H,x].$$

Subtracting $\mu v$ gives the heat current, whose matrix element is $v_{ij}(\bar E_{ij}-\mu)$ with $\bar E_{ij}=\tfrac12(E_i+E_j)$. The static potential is used here: an explicit time dependence of $V$ would add $\tfrac12(\dot Vx+x\dot V)=x\dot V$ to the derivative.

**Beside "one energy $E$".** The Kubo formula for these currents contains two energies. With a normalised, even function $g$ of the energy difference, it reads

$$K_n[g]=\frac{2\pi\hbar e^2}{\Omega}\sum_{ij}|v_{ij}|^2(\bar E_{ij}-\mu)^n\,\frac{f_i-f_j}{E_j-E_i}\,g(E_j-E_i),$$

where the fraction means $-df/dE$ if the energies coincide. The sharp choice $g=\delta$ does two things at once: it turns the fraction into $-df/dE$, and it turns $\bar E_{ij}$ into the common energy $E$. The theorem follows from these two replacements.

In a finite cell with nondegenerate levels, no pair $i\neq j$ satisfies $E_i=E_j$. A width that bridges the level spacing is then needed to keep the off-diagonal pairs. The sharp limit belongs after the limit of infinite volume.

**Beside "Wiedemann–Franz".** The theorem places no restriction on the strength of the disorder, which enters through $\sigma(E)$. The Wiedemann–Franz law needs one more premise: $\sigma(E)=\sigma_0$ throughout the thermal window. Then $K_1=0$, $K_2=\sigma_0(\pi k_BT)^2/3$, and

$$\mathcal L\equiv\frac{\kappa}{\sigma T}=L_0=\frac{\pi^2}{3}\left(\frac{k_B}{e}\right)^2 .$$

**Beside the double sum: keep both energies.** Let $w=E_j-E_i$ and define the pair function

$$S(E,w)=\frac{2\pi\hbar e^2}{\Omega}\sum_{ij}|v_{ij}|^2\,\delta(E-\bar E_{ij})\,\delta(w-E_j+E_i).$$

The change of variables from $(E_i,E_j)$ to $(\bar E_{ij},w)$ has unit Jacobian, so $S(E,0)=\sigma(E)$. Interchanging $i$ and $j$ shows that $S$ is even in $w$. Assume that the cell is large enough, and the average over snapshots wide enough, for $S$ to be replaced by a smooth function. Then

$$K_n[g]=\int dw\,g(w)\int dE\,(E-\mu)^n S(E,w)\,F(E,w),$$

$$F(E,w)=\frac{f(E-w/2)-f(E+w/2)}{w}.$$

**Beside the difference quotient.** $F$ is the average of $-df/dE$ over a box of width $w$:

$$F(E,w)=\frac1w\int_{-w/2}^{w/2}\bigl[-f'(E+u)\bigr]du .$$

For a smooth function $\varphi(E)$, the box can be moved from $f'$ to $\varphi$ by shifting the integration variable. Since the mean of $u^2$ over the box is $w^2/12$,

$$\int F\varphi\,dE=\int(-f')\left[\varphi+\frac{w^2}{24}\varphi''+\dots\right]dE .$$

**The first correction.** Let $g$ be a Gaussian of standard deviation $\Delta$, so that the mean of $w^2$ is $\Delta^2$. Expanding $S$ to second order in $w$ gives

$$K_n(\Delta)=K_n+\Delta^2\int(-f')\left\{\frac1{24}\frac{d^2}{dE^2}\bigl[(E-\mu)^n\sigma(E)\bigr]+\frac12(E-\mu)^n\,\partial_w^2S(E,0)\right\}dE+\dots$$

The first term in braces comes from the two Fermi factors. The second comes from the dependence of the pair function on the energy difference.

**Where the Lorenz ratio picks it up.** Take $S(E,w)=\sigma_0s(w)$ with $s(0)=1$, which keeps the premise of the Wiedemann–Franz law. The box average of $(E-\mu)^2$ adds $w^2/12$ with no further terms, so

$$\frac{K_2(\Delta)}{K_0(\Delta)}=\frac{(\pi k_BT)^2}{3}+\frac{1}{12}\,\frac{\langle w^2s\rangle}{\langle s\rangle},$$

where the angle brackets denote averages with weight $g$. To second order in $\Delta$ the last quotient is $\Delta^2$, whatever the curvature of $s$. Hence

$$\boxed{\frac{\mathcal L(\Delta)}{L_0}=1+\frac{\Delta^2}{4\pi^2(k_BT)^2}+\dots}$$

The broadening raises the Lorenz ratio even though $\sigma(E)$ is flat. The scale for $\Delta$ is $2\pi k_BT$.

**Beside $\kappa$ itself.** The thermal conductivity also feels the curvature of $s$. For a Drude form $s(w)=1/(1+w^2/\Gamma^2)$, where $\Gamma=\hbar/\tau$ and $\tau$ is the relaxation time,

$$\frac{\sigma(\Delta)}{\sigma_0}=1-\frac{\Delta^2}{\Gamma^2}+\dots,\qquad
\frac{\kappa(\Delta)}{\kappa_0}=1+\Delta^2\left[\frac1{4\pi^2(k_BT)^2}-\frac1{\Gamma^2}\right]+\dots,$$

with $\kappa_0=L_0\sigma_0T$. The two second-order terms in $\kappa$ cancel at $\Gamma=2\pi k_BT$. A stable $\kappa$ under small changes of width can therefore hide changes in $\sigma$ and $\mathcal L$.

**Size for liquid aluminium snapshots.** Consider density-functional molecular-dynamics snapshots of liquid aluminium near melting, with the electron temperature set to 1000 K. Each snapshot supplies a static potential. The electrons are represented by the flat Drude model above, with an assumed $\Gamma=$ 1 eV and an assumed Gaussian width $\Delta=$ 0.1 eV. The numbers below belong to this model.

The thermal energy is $k_BT=$ 0.0862 eV, and $2\pi k_BT=$ 0.541 eV lies below $\Gamma$. The second-order formulas give:

- a rise of the Lorenz ratio by 3.41 %,
- a loss of electrical conductivity of 1.00 %,
- a net rise of the thermal conductivity by 2.41 %.

Integrating the same model without expanding in $\Delta$ gives rises of 3.35 % for $\mathcal L$ and 2.34 % for $\kappa$.

**Beside "(E_i + E_j)/2": another ordering changes the sign.** Suppose the heat current is written with the one-sided product $v(H-\mu)$. In $K_2$ the squared vertex then becomes

$$(E_i-\mu)(E_j-\mu)=(\bar E_{ij}-\mu)^2-\frac{w^2}{4}.$$

For $w=0$ the two expressions agree, so a sharp delta function conceals the ordering. At finite width the correction to $K_2/K_0$ changes from $\Delta^2/12$ to $\Delta^2/12-\Delta^2/4=-\Delta^2/6$. In the model melt the Lorenz ratio would shift by −6.82 % at second order, instead of 3.41 %. The symmetric vertex is the one that follows from the energy dipole.

**Beside "invariant under a shift".** Replace $\mu$ by $\mu+a$ in the heat vertex and leave the Fermi functions alone. Then

$$K_1\to K_1-aK_0,\qquad K_2\to K_2-2aK_1+a^2K_0,$$

and $K_2-K_1^2/K_0$ is unchanged. This algebra holds for any $g$ with $K_0\neq0$. It also holds for the one-sided ordering, because the extra $-w^2/4$ does not contain $a$. A shift test therefore detects neither the broadening nor the wrong ordering.

**Beside "broadened delta": the shape matters.** The second-order result requires a finite mean of $w^2$. A Lorentzian $g(w)=\eta/[\pi(w^2+\eta^2)]$ of half-width $\eta$ has none. In the Drude model the decay of $s$ keeps the integral finite. From $w^2s=\Gamma^2(1-s)$ and $\langle s\rangle=\Gamma/(\Gamma+\eta)$,

$$\frac{\langle w^2s\rangle}{\langle s\rangle}=\Gamma\eta,\qquad
\frac{\mathcal L(\eta)}{L_0}=1+\frac{\Gamma\eta}{4\pi^2(k_BT)^2}.$$

The correction is now linear in the width. At $\eta=\Delta$ it exceeds the second-order Gaussian correction by the factor $\Gamma/\Delta$, which is 10.0 for the assumed values.

The table repeats the estimate for three assumed widths. Each width serves as $\Delta$ in the Gaussian columns, evaluated at second order, and as $\eta$ in the last column.

| Width (eV) | Gaussian: change of $\mathcal L$ (%) | Gaussian: change of $\kappa$ (%) | Lorentzian: change of $\mathcal L$ (%) |
|---:|---:|---:|---:|
| 0.05 | 0.853 | 0.603 | 17.1 |
| 0.1 | 3.41 | 2.41 | 34.1 |
| 0.2 | 13.6 | 9.64 | 68.2 |

**Beside the limit: choosing or removing the width.** For a chosen relative error $p$ in $\mathcal L$, the leading formulas require

$$\Delta=2\pi k_BT\sqrt p,\qquad \eta=\frac{4\pi^2(k_BT)^2p}{\Gamma}.$$

With $p=$ 0.01, the model melt gives $\Delta=$ 0.0541 eV and $\eta=$ 0.00293 eV. These widths must still bridge the level spacing of the cell.

Two calculations at different widths can also cancel the leading error. For the Gaussian, the combination

$$\frac{4\mathcal L(\Delta)-\mathcal L(2\Delta)}{3}$$

removes the term in $\Delta^2$. For the Lorentzian Drude model, $2\mathcal L(\eta)-\mathcal L(2\eta)=L_0$. 